# Static polarizability of a silanol dipole in a threefold torsional potential: verification in Python

```python
"""Static polarizability of a dipole turning about a fixed axis.

Result under test: for V(phi) = (V3/2)(1 - cos 3 phi) the classical, linear,
in-plane orientational polarizability is mu_perp^2/(2 kB T) for any V3.
Symbols: phi azimuth, mu_perp dipole normal to the axis, I moment of inertia,
b = V3/(kB T), x = mu_perp E/(kB T), B = hbar^2/(2 I), q = B/(kB T).
Reduced response = polarizability * kB T / mu_perp^2, expected to be 1/2.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import i0e, i1e

PHI = 2 * np.pi * np.arange(1440) / 1440
STEP = 1e-3


def threefold(phi, b):
    return 0.5 * b * (1 - np.cos(3 * phi))


def mean_unit_dipole(v, x, theta):
    """Boltzmann mean of exp(i phi), field x at azimuth theta."""
    w = np.exp(-(v - v.min()) + x * np.cos(PHI - theta))
    return np.sum(w * np.exp(1j * PHI)) / np.sum(w)


def response(v, theta):
    """Derivative of the mean dipole, rotated so real part is along field."""
    d = mean_unit_dipole(v, STEP, theta) - mean_unit_dipole(v, -STEP, theta)
    return d / (2 * STEP) * np.exp(-1j * theta)


# Main result: isotropic response 1/2, no transverse part, any barrier.
worst = 0.0
for b in (0.0, 0.5, 1.2, 4.0, 15.0, 60.0):
    for theta in (0.0, 0.4, 1.1, np.pi / 2):
        worst = max(worst, abs(response(threefold(PHI, b), theta) - 0.5))
assert worst < 1e-6

# General trace rule, and loss of isotropy in a twofold potential.
v_general = 0.8 * np.cos(PHI) + 0.5 * np.sin(2 * PHI) - 0.7 * np.cos(3 * PHI)
trace = response(v_general, 0).real + response(v_general, np.pi / 2).real
assert abs(trace - 1 + abs(mean_unit_dipole(v_general, 0, 0))**2) < 1e-6
v_two = -1.5 * np.cos(2 * PHI)
two_x, two_y = response(v_two, 0).real, response(v_two, np.pi / 2).real
assert abs(two_x + two_y - 1) < 1e-6 and two_x - two_y > 0.2

# Split into motion within wells and redistribution between wells.
NODES, GW = np.polynomial.legendre.leggauss(400)
LOCAL = NODES * np.pi / 3
CENTRES = 2 * np.pi * np.arange(3) / 3


def well_data(b, x, theta):
    """Populations and mean unit dipoles of the three separate wells."""
    z, dip = [], []
    for centre in CENTRES:
        phi = LOCAL + centre
        w = GW * np.exp(-threefold(LOCAL, b) + x * np.cos(phi - theta))
        z.append(w.sum())
        dip.append(np.sum(w * np.exp(1j * phi)) / w.sum())
    return np.array(z) / sum(z), np.array(dip)


def order_in_well(b):
    return well_data(b, 0.0, 0.0)[1][0].real


for b in (0.5, 4.0, 15.0):
    m = order_in_well(b)
    for theta in (0.0, 0.7):
        p_up, d_up = well_data(b, STEP, theta)
        p_dn, d_dn = well_data(b, -STEP, theta)
        d_zero = well_data(b, 0.0, theta)[1]
        turn = np.exp(-1j * theta) / (2 * STEP)
        within = np.mean(d_up - d_dn) * turn
        between = np.sum((p_up - p_dn) * d_zero) * turn
        assert abs(within - (1 - m**2) / 2) < 1e-6
        assert abs(between - m**2 / 2) < 1e-6
# High barrier: in-well polarizability tends to mu_perp^2/(9 V3).
assert abs((1 - order_in_well(200.0)**2) / 2 * 9 * 200.0 - 1) < 0.02


# Hopping: classical transition-state rate in units of sqrt(kB T/I).
# It leaves out tunnelling, discrete torsional levels and recrossing.
def reduced_rate(b):
    return 3 / (2 * np.pi)**1.5 * np.exp(-b) / i0e(b / 2)


b_test, duration, v_max, n = 3.0, 0.01, 6.0, 1200
speed = (np.arange(n) + 0.5) * v_max / n
start = np.pi / 3 - (np.arange(n) + 0.5) * v_max * duration / n
angle, velocity = np.meshgrid(start, speed)
weight = np.exp(-threefold(angle, b_test) - velocity**2 / 2)
dt = duration / 5
for _ in range(5):  # leapfrog trajectories
    velocity = velocity - 0.75 * b_test * np.sin(3 * angle) * dt
    angle = angle + velocity * dt
    velocity = velocity - 0.75 * b_test * np.sin(3 * angle) * dt
cell = (v_max / n) * (v_max * duration / n)
z_well = np.pi / 3 * np.sum(GW * np.exp(-threefold(LOCAL, b_test)))
escaped = np.sum(weight[angle > np.pi / 3]) * cell
flux_rate = escaped / (z_well * np.sqrt(2 * np.pi) * duration)
assert abs(flux_rate / reduced_rate(b_test) - 1) < 0.01
hop_matrix = np.ones((3, 3)) - 3 * np.eye(3)  # unit rate to each neighbour
assert np.allclose(np.linalg.eigvalsh(hop_matrix), [-3, -3, 0])


# Nonlinear response: barrier enters at second order in the field.
def c3(b):
    return i1e(b / 2) / i0e(b / 2)


for b in (0.0, 1.2, 8.0):
    for theta in (0.0, 0.3, np.pi / 3):
        x = 0.05
        exact = mean_unit_dipole(threefold(PHI, b), x, theta)
        along = (exact * np.exp(-1j * theta)).real
        series = x / 2 + c3(b) * np.cos(3 * theta) * x**2 / 8 - x**3 / 16
        assert abs(along - series) < 0.06 * x**4

# Random axis directions: mean reduced response 1/3.
cosines, cw = np.polynomial.legendre.leggauss(20)
total = 0.0
for c, w in zip(cosines, cw):
    s = np.sqrt(1 - c * c)
    up = mean_unit_dipole(threefold(PHI, 1.2), STEP * s, 0.4)
    down = mean_unit_dipole(threefold(PHI, 1.2), -STEP * s, 0.4)
    total += 0.5 * w * s * ((up - down) * np.exp(-0.4j)).real / (2 * STEP)
assert abs(total - 1 / 3) < 1e-6


# Quantum rotor: polarizability from the field dependence of free energy.
def levels(b, q, x, m_max):
    m = np.arange(-m_max, m_max + 1)
    h = np.diag(q * m**2 + b / 2)
    for shift, value in ((3, -b / 4), (1, -x / 2)):
        off = np.full(len(m) - shift, value)
        h = h + np.diag(off, shift) + np.diag(off, -shift)
    return np.linalg.eigvalsh(h)


def quantum_ratio(b, q, m_max=40):
    x, log_z = 0.01, []
    for field in (x, 0.0, -x):
        e = levels(b, q, field, m_max)
        log_z.append(np.log(np.sum(np.exp(-(e - e[0])))) - e[0])
    return 2 * (log_z[0] - 2 * log_z[1] + log_z[2]) / x**2


for q in (0.05, 0.11, 0.5):
    for b in (0.0, 1.2, 5.0, 15.0):
        ratio = quantum_ratio(b, q)
        assert 1 - q / 6 - 2e-5 < ratio < 1 + 2e-5
e_high = levels(400.0, 0.1, 0.0, 60)
assert abs((e_high[3] - e_high[0]) / (3 * np.sqrt(0.1 * 400)) - 1) < 0.02

# Worked example: rough values for isolated silanols in a low-k film.
temperature = 300.0       # K
mu_debye = 1.4            # D
barrier = 30.0            # meV
bond_nm, angle_deg = 0.096, 117.0
density = 0.5             # silanols per nm^3
k_base = 2.5
field_mv_cm = 1.0         # MV/cm
frequency = 1e6           # Hz

mev = 1e-3 * const.e
kt = const.k * temperature
kt_mev = kt / mev
mu = mu_debye * 1e-21 / const.c
coulomb = 4 * np.pi * const.epsilon_0
radius = bond_nm * 1e-9 * np.sin(np.radians(angle_deg))
inertia = (const.m_p + const.m_e) * radius**2
b_rot = const.hbar**2 / (2 * inertia) / mev
q = b_rot / kt_mev
b = barrier / kt_mev
alpha = mu**2 / (2 * kt)
alpha_mean = 2 * alpha / 3
volume = 1e30 / coulomb

base = (k_base - 1) / (k_base + 2)
added = density * 1e27 * alpha_mean / const.epsilon_0
clausius = base + added / 3
k_wet = (1 + 2 * clausius) / (1 - clausius)
chi = 0.0
for _ in range(200):  # polarization feeding its own Lorentz field
    chi = (3 * base + added) * (1 + chi / 3)
assert abs(1 + chi - k_wet) < 1e-10

print(f"temperature: {temperature:.0f} K; kB T: {kt_mev:.2f} meV")
print(f"mu_perp: {mu_debye:.2f} D; barrier V3: {barrier:.0f} meV")
print(f"O-H length: {bond_nm:.3f} nm; Si-O-H angle: {angle_deg:.0f} deg")
print(f"largest deviation of reduced response from 1/2: {worst:.1e}")
print(f"twofold test potential, reduced xx, yy: {two_x:.3f}, {two_y:.3f}")
print(f"in-plane polarizability volume: {alpha * volume:.2f} A^3")
print(f"in-plane polarizability (SI): {alpha:.3e} C m^2/V")
print(f"random-axis mean volume: {alpha_mean * volume:.2f} A^3")
hot = alpha * volume * temperature / 400
print(f"in-plane volume at 400 K: {hot:.2f} A^3")
print(f"silanol density: {density:.2f} nm^-3; base k: {k_base:.2f}")
print(f"base (k-1)/(k+2): {base:.4f}; silanol part: {added / 3:.4f}")
print(f"k with silanols, Lorentz field: {k_wet:.3f}")
print(f"rise in k, Lorentz field: {k_wet - k_base:.3f}")
print(f"rise in k, no local-field correction: {added:.3f}")
print(f"rotational constant B: {b_rot:.2f} meV")
print(f"quantum reduction, upper bound: {100 * q / 6:.2f} %")


def relaxation_time(v_mev):
    return 1 / (3 * reduced_rate(v_mev / kt_mev) * np.sqrt(kt / inertia))


print("barrier meV | classical in-well share | classical in-well A^3 | total quantum/classical | classical-rate tau ps")
for v in (barrier, 100.0, 200.0, 400.0):
    share = 1 - order_in_well(v / kt_mev)**2
    ratio = quantum_ratio(v / kt_mev, q)
    print(f"{v:6.0f} | {share:.4f} | {share * alpha * volume:.3f} | "
          f"{ratio:.4f} | {relaxation_time(v) * 1e12:.3g}")
shift = abs(quantum_ratio(400 / kt_mev, q, 25) - quantum_ratio(400 / kt_mev, q))
print(f"quantum ratio shift, |m|<=25 to 40, mostly rounding: {shift:.1e}")
limit = brentq(lambda v: np.log(2 * np.pi * frequency * relaxation_time(v)),
               50, 900)
print(f"classical-rate barrier where 2 pi f tau = 1 at 1 MHz: {limit:.0f} meV")
quantum = 3 * np.sqrt(b_rot * limit)
print(f"harmonic torsional quantum at that barrier: {quantum:.0f} meV")

print("onefold term meV | xx/unbiased | yy/unbiased | mean/unbiased")
for bias in (10.0, 50.0):
    v = threefold(PHI, b) - bias / kt_mev * np.cos(PHI)
    xx, yy = 2 * response(v, 0).real, 2 * response(v, np.pi / 2).real
    print(f"{bias:6.0f} | {xx:.3f} | {yy:.3f} | {(xx + yy) / 2:.3f}")

local_factor = (k_wet + 2) / 3
x = mu * field_mv_cm * 1e8 * local_factor / kt
print(f"applied field: {field_mv_cm:.1f} MV/cm; local factor: "
      f"{local_factor:.3f}")
print(f"mu_perp E_local: {x * kt_mev:.2f} meV; x: {x:.3f}")
print(f"c3 at the chosen barrier: {c3(b):.3f}")
print(f"second-order change, field along a well: {100 * c3(b) * x / 4:.2f} %")
print(f"third-order reduction: {100 * x**2 / 8:.2f} %")
spacing = (density * 1e27)**(-1 / 3)
coupling = 2 * mu**2 / (coulomb * spacing**3) / mev
print(f"silanol spacing if on a cubic grid: {spacing * 1e9:.2f} nm")
print(f"largest unscreened mu_perp coupling there: {coupling:.2f} meV")
print("checks complete")
```

Printed output:

```
temperature: 300 K; kB T: 25.85 meV
mu_perp: 1.40 D; barrier V3: 30 meV
O-H length: 0.096 nm; Si-O-H angle: 117 deg
largest deviation of reduced response from 1/2: 6.3e-08
twofold test potential, reduced xx, yy: 0.798, 0.202
in-plane polarizability volume: 23.66 A^3
in-plane polarizability (SI): 2.633e-39 C m^2/V
random-axis mean volume: 15.77 A^3
in-plane volume at 400 K: 17.75 A^3
silanol density: 0.50 nm^-3; base k: 2.50
base (k-1)/(k+2): 0.3333; silanol part: 0.0330
k with silanols, Lorentz field: 2.735
rise in k, Lorentz field: 0.235
rise in k, no local-field correction: 0.099
rotational constant B: 2.83 meV
quantum reduction, upper bound: 1.83 %
barrier meV | classical in-well share | classical in-well A^3 | total quantum/classical | classical-rate tau ps
    30 | 0.2207 | 5.222 | 0.9820 | 0.185
   100 | 0.0844 | 1.998 | 0.9826 | 1.43
   200 | 0.0339 | 0.803 | 0.9835 | 45.9
   400 | 0.0153 | 0.363 | 0.9849 | 7.28e+04
quantum ratio shift, |m|<=25 to 40, mostly rounding: 4.4e-10
classical-rate barrier where 2 pi f tau = 1 at 1 MHz: 421 meV
harmonic torsional quantum at that barrier: 104 meV
onefold term meV | xx/unbiased | yy/unbiased | mean/unbiased
    10 | 0.995 | 0.929 | 0.962
    50 | 0.373 | 0.539 | 0.456
applied field: 1.0 MV/cm; local factor: 1.578
mu_perp E_local: 4.60 meV; x: 0.178
c3 at the chosen barrier: 0.279
second-order change, field along a well: 1.24 %
third-order reduction: 0.40 %
silanol spacing if on a cubic grid: 1.26 nm
largest unscreened mu_perp coupling there: 1.22 meV
checks complete
```
